Configuration PIMC: what a finite plane-wave basis leaves out

Weight and estimator

We use Hartree atomic units and inverse temperature β. In a basis of Slater determinants n, split H into its diagonal part D and off-diagonal part Y. The Dyson series in Y gives, with no time step,

Z = Σ_K Σ_paths ∫dτ₁…dτ_K (−1)^K exp[−Σᵢ Dᵢ(τᵢ₊₁ − τᵢ)] Πᵢ Yᵢ,ᵢ₋₁.

Here 0 = τ₀ < τ₁ < … < τ_(K+1) = β, segment i = 0…K lies in determinant nᵢ, and n_K = n₀. Each of the K kinks contributes Yᵢ,ᵢ₋₁ = ⟨nᵢ|Y|nᵢ₋₁⟩. One kink cannot close a path, so K = 0, 2, 3, …

Measuring times in units of β exposes a factor β^K, so E = −∂ln Z/∂β becomes

E = ⟨Σᵢ Dᵢ(τᵢ₊₁ − τᵢ)/β⟩ − ⟨K⟩/β,

averaged with the signed weights. Scaling Y → λY multiplies each weight by λ^K; differentiating ln Z at λ = 1 gives ⟨Y⟩ = −⟨K⟩/β.

Where completeness enters

The trace and the identities Σ|n⟩⟨n| = 1 inserted between factors of Y assume a complete basis. Keeping plane waves with |k| ≤ k_c preserves the formulas for the projected Hamiltonian but removes every path visiting an omitted determinant. Let δ mean complete minus truncated. We work to second order in the Coulomb interaction and leading order in 1/k_c, at fixed β.

The first correction

Take N spin-polarised electrons in a neutralised periodic cube of volume V = L³. Thermal occupation near or beyond k_c falls like exp(−βk_c²/2) and drops out of the expansion in 1/k_c. Two-kink paths between a kept determinant n and an omitted one m remain. With Δ = Dₘ − Dₙ and time s spent in m, paths starting in either determinant together give

β|Yₘₙ|² exp(−βDₙ) ∫₀^β exp(−sΔ) ds → β|Yₘₙ|² exp(−βDₙ)/Δ.

At this order D is the kinetic energy. Conserving momentum, Y moves two electrons from P/2 ± p to P/2 ± q. Direct minus exchange scattering gives, for large q,

Yₘₙ = ±(4π/V)(|q − p|⁻² − |q + p|⁻²) → ±16π q·p/(Vq⁴),
Δ = q² − p² → q².

The omitted region is q > k_c, up to a boundary shift of relative order |P|/k_c. Since q and −q label the same determinant, each pair contributes

(V/2) ∫ d³q/(2π)³ |Yₘₙ|²/Δ = 64p²/(15Vk_c⁵).

Let S be the sum of 4p² = |k − k′|² over occupied pairs, and ⟨S⟩₀ its canonical ideal-gas average. Then

δln Z = βA⟨S⟩₀, with A = 16/(15Vk_c⁵).

This term scales as λ², so

δE = −A ∂(β⟨S⟩₀)/∂β,
δ⟨K⟩ = 2βA⟨S⟩₀ = −β δ⟨Y⟩.

Size for four electrons

Define zₗ = Σₖ exp(−lβk²/2) and wₗ = Σₖ k² exp(−lβk²/2). The permutation-cycle expansion gives the ideal partition functions

Q_N = (1/N) Σₗ (−1)^(l+1) zₗ Q_(N−l), with Q₀ = 1 and l = 1…N.

Cycles of length l have total weight (−1)^(l+1) zₗ Q_(N−l)/l. Each carries one momentum k, independent of the others and zero on average, and so adds l(N − l)k² to S:

⟨S⟩₀ = Σₗ (−1)^(l+1) (N − l) wₗ Q_(N−l)/Q_N.

For N = 4 and rs = 1, V = 4πN rs³/3 gives L = 2.56 bohr. Choose 1/β = 0.5 E_F, where E_F = (6π²N/V)^(2/3)/2 = 2.92 hartree, and k_c = 10 × 2π/L, or N_B ≈ Vk_c³/(6π²) = 4200 plane waves. Then ⟨S⟩₀ = 78.7 bohr⁻², and the leading corrections for the whole cell are

δE = −3.0 × 10⁻⁷ hartree,
δ⟨Y⟩ = −1.1 × 10⁻⁶ hartree,
δ⟨K⟩ = 7.7 × 10⁻⁷.

To this order the truncated energy is too high, by a fraction 2.4 × 10⁻⁸ of the ideal-gas energy of 12.3 hartree. The correction falls as N_B^(−5/3), so doubling the basis divides it by 3.17.